# Tunnelling and zero-point motion of oxygen on a 1 eV barrier: a program that tests the result

```python
# Result under test: an oxygen atom (16 u) on a sinusoidal barrier of height
# V0 = 1 eV and period a = 0.3 nm has the crossover temperature
#     T0 = hbar*omega/(2 pi kB),  omega = (2 pi/a) sqrt(V0/(2 m)),
# and for T >> T0 tunnelling multiplies the hopping rate by x/sin(x) and
# zero-point motion in the well by sinh(x)/x, where x = pi*T0/T.
# Independent road: Numerov transmission P(E) through one hump, and the
# quantum partition function of the periodic well by diagonalization.
# Energies in eV, lengths in nm, temperatures in K, times in s.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ellipk, ive

kB = const.k / const.e
hbar = const.hbar / const.e
V0, a, mass_u = 1.0, 0.3, 16.0


def barrier_frequency(m_u):
    return 2*np.pi/(a*1e-9)*np.sqrt(V0*const.e/(2*m_u*const.atomic_mass))


omega = barrier_frequency(mass_u)
T0 = hbar*omega/(2*np.pi*kB)
T0_O2 = hbar*barrier_frequency(2*mass_u)/(2*np.pi*kB)
# hbar^2/(2m) in eV nm^2
kin = const.hbar**2/(2*mass_u*const.atomic_mass)/const.e*1e18


def transmission(E, steps=3000):
    """Numerov integration from the transmitted side to the incident side."""
    h = a/steps
    nodes = np.linspace(a/2, -a/2, steps + 1)
    V = V0/2*(1 + np.cos(2*np.pi*nodes/a))
    w_lead = h*h*E/kin/12
    phase = np.arccos((12/(1 + w_lead) - 10)/2)  # phase per step in the leads
    y_old, y = np.exp(1j*phase), np.ones_like(E, dtype=complex)
    for v in V:
        w = h*h*(E - v)/kin/12
        y_old, y = y, (12/(1 + w) - 10)*y - y_old
    incident = (y_old - y*np.exp(-1j*phase))/(2j*np.sin(phase))
    return 1/np.abs(incident)**2


E = np.linspace(0.02, 1.2, 4721)
P = transmission(E)
top = int(np.argmin(abs(E - V0)))


def kappa_exact(T):
    """Thermal flux divided by the classical flux over the top."""
    b = 1/(kB*T)
    return b*trapezoid(P*np.exp(-b*(E - V0)), E) + np.exp(-b*(E[-1] - V0))


def share_below(T):
    b = 1/(kB*T)
    part = b*trapezoid((P*np.exp(-b*(E - V0)))[:top + 1], E[:top + 1])
    return part/kappa_exact(T)


# quantum levels of the periodic potential at two Bloch wavenumbers
n = np.arange(-100, 101)
levels = [eigvalsh_tridiagonal(kin*(2*np.pi/a*(n + q))**2 + V0/2,
                               -V0/4*np.ones(200)) for q in (0.125, 0.375)]


def q_classical(T):
    z = V0/(2*kB*T)
    return a*np.sqrt(kB*T/(4*np.pi*kin))*ive(0, z)


def zero_point_exact(T):
    q_quantum = np.mean([np.exp(-e/(kB*T)).sum() for e in levels])
    return q_classical(T)/q_quantum


# slope of ln(1/P - 1) at the top must equal -1/(kB*T0)
logit = np.log(1/P[top-4:top+5] - 1)
T0_from_P = -1/(kB*np.gradient(logit, E[top-4:top+5])[4])
assert abs(T0_from_P/T0 - 1) < 0.01

# tunnelling and zero-point factors; the harmonic formulas have a relative
# error of order kB*T/V0 in their excess over one
for T in (1273.0, 673.0, 300.0, 2*T0):
    x = np.pi*T0/T
    tol = 1.3*kB*T/V0 + 0.02
    assert abs((kappa_exact(T) - 1)/(x/np.sin(x) - 1) - 1) < tol
    assert abs((zero_point_exact(T) - 1)/(np.sinh(x)/x - 1) - 1) < tol

# leading high-temperature law of the total correction, anharmonic error as above
Tf = 1273.0
total_f = kappa_exact(Tf)*zero_point_exact(Tf)
assert abs((total_f - 1)/((np.pi*T0/Tf)**2/3) - 1) < 0.16

# share of crossings below the top; the next order is about 1.2*T0/T
assert abs(share_below(Tf)/(np.log(2)*T0/Tf) - 1) < 0.06

# deep tunnelling: d lnP/dE is the period of the inverted motion over hbar
slope = np.gradient(np.log(P), E)
for e_test in (0.2, 0.5, 0.8):
    i = int(np.argmin(abs(E - e_test)))
    assert abs(slope[i]*hbar*omega/(4*ellipk(1 - E[i]/V0)) - 1) < 0.005
window = (E > 0.05) & (E < 0.95)
assert np.all(slope[window] > 1/(kB*T0))

# dominant energy below the crossover
T_cold = 30.0
E_star = brentq(lambda e: 4*ellipk(1 - e/V0)/omega - hbar/(kB*T_cold),
                1e-6, 0.999)
E_peak = E[np.argmax(np.log(P) - E/(kB*T_cold))]
assert abs(E_star - E_peak) < 0.005

# finite factor at the crossover itself (leading term in kB*T0/V0)
kappa_T0 = kappa_exact(T0)
kappa_T0_formula = 0.5*np.sqrt(8*np.pi*V0/(kB*T0))
assert abs(kappa_T0/kappa_T0_formula - 1) < 0.10

# temperatures at which tunnelling adds 10 % and 100 %
T_10 = brentq(lambda T: kappa_exact(T) - 1.1, 60, 600)
T_100 = brentq(lambda T: kappa_exact(T) - 2.0, 50, 600)
for T, target in ((T_10, 1.1), (T_100, 2.0)):
    x = np.pi*T0/T
    assert abs(x/np.sin(x)/target - 1) < 0.02

# friction gamma = omega: unstable normal mode of the barrier coupled to a
# discretized Ohmic bath, in units of omega; finite cutoff costs below 1 %
gamma = 1.0
d_w = 0.1
w_bath = (np.arange(600) + 0.5)*d_w
c = np.sqrt(2/np.pi*gamma*d_w)*w_bath
hess = np.diag(np.concatenate(([-1 + np.sum(c**2/w_bath**2)], w_bath**2)))
hess[0, 1:] = hess[1:, 0] = -c
mu_bath = np.sqrt(-np.linalg.eigvalsh(hess)[0])
mu = np.sqrt(1 + gamma**2/4) - gamma/2
assert abs(mu_bath/mu - 1) < 0.01

# two transverse modes that stiffen from well to saddle: explicit level sums
w_well, w_saddle = 0.060, 0.080


def quantum_over_classical(w, T):
    return np.exp(-w*(np.arange(800) + 0.5)/(kB*T)).sum()*w/(kB*T)


transverse = (quantum_over_classical(w_saddle, Tf)
              / quantum_over_classical(w_well, Tf))**2
expected = 1 - 2*(w_saddle**2 - w_well**2)/(24*(kB*Tf)**2)
assert abs(transverse - expected) < 5e-4

# classical prefactor: full cosine well against its harmonic approximation
anharmonic = kB*Tf/(hbar*omega)/q_classical(Tf)
assert abs(anharmonic - (1 - kB*Tf/(4*V0))) < 0.01


def classical_rate(T):
    return omega/(2*np.pi)*np.exp(-V0/(kB*T))


log_rate_T0 = np.log10(omega/(2*np.pi)) - V0/(kB*T0)/np.log(10)

print(f"barrier height V0 = {V0:.2f} eV")
print(f"period a = {a:.2f} nm")
print(f"oxygen mass = {mass_u:.1f} u")
print(f"angular frequency omega = {omega:.4e} rad/s")
print(f"attempt frequency omega/2pi = {omega/(2*np.pi):.3e} 1/s")
print(f"quantum hbar*omega = {1e3*hbar*omega:.2f} meV")
print(f"harmonic zero-point energy = {5e2*hbar*omega:.2f} meV")
print(f"kB*T0 = {1e3*kB*T0:.3f} meV")
print(f"crossover temperature T0 = {T0:.2f} K")
print(f"T0 from slope of exact P(E) at top = {T0_from_P:.2f} K")
print(f"T0 for O2 molecule, same barrier = {T0_O2:.2f} K")
for T in (1273.0, 673.0, 300.0):
    x = np.pi*T0/T
    k_ex, z_ex = kappa_exact(T), zero_point_exact(T)
    print(f"T = {T:.0f} K: kB*T = {1e3*kB*T:.2f} meV, x = {x:.4f}")
    print(f"  tunnelling factor: exact {k_ex:.5f}, x/sin x {x/np.sin(x):.5f}")
    print(f"  zero-point factor: exact {z_ex:.5f}, sinh x/x {np.sinh(x)/x:.5f}")
    print(f"  total factor: exact {k_ex*z_ex:.5f}, "
          f"formula {np.sinh(x)/np.sin(x):.5f}")
    print(f"  share of crossings below top: exact {100*share_below(T):.2f} %, "
          f"ln2*T0/T {100*np.log(2)*T0/T:.2f} %")
    print(f"  classical harmonic rate per side = {classical_rate(T):.3e} 1/s")
print(f"tunnelling factor at 2*T0 = {2*T0:.1f} K: {kappa_exact(2*T0):.3f}")
print(f"tunnelling adds 10 % at T = {T_10:.1f} K")
print(f"tunnelling adds 100 % at T = {T_100:.1f} K")
print(f"tunnelling factor at T0: exact {kappa_T0:.1f}, "
      f"formula {kappa_T0_formula:.1f}")
print(f"log10(classical rate at T0 in 1/s) = {log_rate_T0:.1f}")
print(f"dominant energy at {T_cold:.0f} K: formula {E_star:.3f} eV, "
      f"exact P(E) {E_peak:.3f} eV")
print(f"Neglected effects, factors on the rate at {Tf:.0f} K:")
print(f"  anharmonic classical prefactor: {anharmonic:.4f}")
print(f"  barrier lower by 0.05 eV: {np.exp(0.05/(kB*Tf)):.3f}")
print(f"  furnace hotter by 1 K: {classical_rate(Tf+1)/classical_rate(Tf):.5f}")
print(f"  transverse quanta: well {1e3*w_well:.0f} meV, "
      f"saddle {1e3*w_saddle:.0f} meV")
print(f"  two transverse modes, classical: {(w_well/w_saddle)**2:.4f}")
print(f"  two transverse modes, quantum correction: {transverse:.4f}")
print(f"  friction gamma = omega, mu/omega: formula {mu:.4f}, "
      f"bath {mu_bath:.4f}")
print(f"crossover temperature with this friction = {mu*T0:.1f} K")
print("verified")
```

Printed output:

```
barrier height V0 = 1.00 eV
period a = 0.30 nm
oxygen mass = 16.0 u
angular frequency omega = 3.6368e+13 rad/s
attempt frequency omega/2pi = 5.788e+12 1/s
quantum hbar*omega = 23.94 meV
harmonic zero-point energy = 11.97 meV
kB*T0 = 3.810 meV
crossover temperature T0 = 44.21 K
T0 from slope of exact P(E) at top = 44.22 K
T0 for O2 molecule, same barrier = 31.26 K
T = 1273 K: kB*T = 109.70 meV, x = 0.1091
  tunnelling factor: exact 1.00210, x/sin x 1.00199
  zero-point factor: exact 1.00175, sinh x/x 1.00199
  total factor: exact 1.00385, formula 1.00398
  share of crossings below top: exact 2.51 %, ln2*T0/T 2.41 %
  classical harmonic rate per side = 6.361e+08 1/s
T = 673 K: kB*T = 57.99 meV, x = 0.2064
  tunnelling factor: exact 1.00734, x/sin x 1.00713
  zero-point factor: exact 1.00668, sinh x/x 1.00711
  total factor: exact 1.01407, formula 1.01430
  share of crossings below top: exact 4.91 %, ln2*T0/T 4.55 %
  classical harmonic rate per side = 1.879e+05 1/s
T = 300 K: kB*T = 25.85 meV, x = 0.4630
  tunnelling factor: exact 1.03709, x/sin x 1.03664
  zero-point factor: exact 1.03512, sinh x/x 1.03611
  total factor: exact 1.07351, formula 1.07407
  share of crossings below top: exact 11.92 %, ln2*T0/T 10.21 %
  classical harmonic rate per side = 9.189e-05 1/s
tunnelling factor at 2*T0 = 88.4 K: 1.571
tunnelling adds 10 % at T = 186.0 K
tunnelling adds 100 % at T = 73.2 K
tunnelling factor at T0: exact 39.3, formula 40.6
log10(classical rate at T0 in 1/s) = -101.2
dominant energy at 30 K: formula 0.176 eV, exact P(E) 0.176 eV
Neglected effects, factors on the rate at 1273 K:
  anharmonic classical prefactor: 0.9689
  barrier lower by 0.05 eV: 1.577
  furnace hotter by 1 K: 1.00718
  transverse quanta: well 60 meV, saddle 80 meV
  two transverse modes, classical: 0.5625
  two transverse modes, quantum correction: 0.9809
  friction gamma = omega, mu/omega: formula 0.6180, bath 0.6199
crossover temperature with this friction = 27.3 K
verified
```
